# How Reducing a Diazabutadiene Shortens Its C–C Bond and Lengthens C–N: verification in Python

```python
"""
Result under test: adding n electrons (0..2) to the pi system N1-C2-C3-N4 of a
diazabutadiene shortens the central CC bond and lengthens both CN bonds.
Symbols: site energy -d on N and 0 on C; hopping -t (CN) and -s (CC);
A=(d+s)/2, B=(d-s)/2, RA=sqrt(A^2+t^2), RS=sqrt(B^2+t^2).
LUMO = (x,-y,-y,x); p = pi bond order; u = CC length, v = CN length.
Hopping(r) = T0 exp(-(r-ref)/DECAY). The sigma energy is chosen so that
equilibrium means r = R1 - SLOPE*p. Energies in eV, lengths in pm.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize

T0, DECAY, D_N, SLOPE = 2.5, 60.0, 1.25, 18.0
REF_CC, REF_CN, R1_CC, R1_CN = 140.0, 134.0, 152.0, 145.0
U_SITE, OVERLAP, METAL_CHARGE, METAL_N = 11.0, 0.25, 2.0, 200.0
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e12   # e^2 in eV pm
rng = np.random.default_rng(4)


def hop(r, ref, t0=T0):
    return t0 * np.exp(-(r - ref) / DECAY)


def matrix(d, t12, s, t34, t_nn=0.0):
    h = np.diag([-d, 0.0, 0.0, -d])
    for i, j, value in ((0, 1, t12), (1, 2, s), (2, 3, t34), (0, 3, t_nn)):
        h[i, j] = h[j, i] = -value
    return h


def pi_energy(h, n):
    return np.linalg.eigvalsh(h) @ np.array([2.0, 2.0, n, 0.0])


def density(h, n):
    c = np.linalg.eigh(h)[1]
    return (c * np.array([2.0, 2.0, n, 0.0])) @ c.T


def closed_form(d, s, t, n):
    A, B = (d + s) / 2, (d - s) / 2
    RA, RS = np.hypot(A, t), np.hypot(B, t)
    levels = np.array([-A - RS, -B - RA, -A + RS, -B + RA])
    y2, xy = (1 + B / RS) / 4, t / (4 * RS)
    p_cc = (A / RA - B / RS) / 2 + n * y2
    p_cn = t / 2 * (1 / RS + 1 / RA) - n * xy
    slope = -A * t / (2 * RA**3) + (1 - n / 2) * B * t / (2 * RS**3)
    return levels, p_cc, p_cn, y2, xy, slope


# Levels, their order, bond orders and derivatives, for random parameters
for _ in range(60):
    d, s, t, n = rng.uniform([-2, 0.3, 0.3, 0], [6, 4, 4, 2])
    levels, p_cc, p_cn, y2, xy, slope = closed_form(d, s, t, n)
    h = matrix(d, t, s, t)
    assert np.allclose(levels, np.linalg.eigvalsh(h), atol=1e-10)
    lumo = np.linalg.eigh(h)[1][:, 2]
    assert np.isclose(lumo[1] * lumo[2], y2) and lumo[1] * lumo[2] > 0
    assert np.isclose(lumo[0] * lumo[1], -xy) and lumo[0] * lumo[1] < 0
    P = density(h, n)
    assert np.allclose([P[1, 2], P[0, 1], P[2, 3]], [p_cc, p_cn, p_cn])
    e = 1e-4
    dE_ds = (pi_energy(matrix(d, t, s + e, t), n)
             - pi_energy(matrix(d, t, s - e, t), n)) / (2 * e)
    dE_dt = (pi_energy(matrix(d, t + e, s, t + e), n)
             - pi_energy(matrix(d, t - e, s, t - e), n)) / (2 * e)
    assert np.allclose([dE_ds, dE_dt], [-2 * p_cc, -4 * p_cn], atol=1e-5)
    dp_dt = (density(matrix(d, t + e, s, t + e), n)[1, 2]
             - density(matrix(d, t - e, s, t - e), n)[1, 2]) / (2 * e)
    assert np.isclose(dp_dt, slope, atol=1e-5)
    if 0 <= d <= s:
        assert dp_dt < 1e-6
# Outside d <= s the mixed derivative can change sign
e = 1e-4
outside = (density(matrix(4, 1 + e, 1, 1 + e), 0)[1, 2]
           - density(matrix(4, 1 - e, 1, 1 - e), 0)[1, 2]) / (2 * e)
assert outside > 0


def sigma(r, ref, r1):
    return 2 * hop(r, ref) / SLOPE * (r1 - r - DECAY)


def total(lengths, n):
    a, u, b = lengths
    h = matrix(D_N, hop(a, REF_CN), hop(u, REF_CC), hop(b, REF_CN))
    return (sigma(a, REF_CN, R1_CN) + sigma(b, REF_CN, R1_CN)
            + sigma(u, REF_CC, R1_CC) + pi_energy(h, n))


def fixed_point(n):
    u, v = 145.0, 132.0
    for _ in range(300):
        _, pc, pn, *_ = closed_form(D_N, hop(u, REF_CC), hop(v, REF_CN), n)
        u, v = R1_CC - SLOPE * pc, R1_CN - SLOPE * pn
    return np.array([u, v])


def hessian(f, x, step=0.05):
    k = len(x)
    H, unit = np.zeros((k, k)), np.eye(k) * step
    for i in range(k):
        for j in range(k):
            H[i, j] = (f(x + unit[i] + unit[j]) - f(x + unit[i] - unit[j])
                       - f(x - unit[i] + unit[j])
                       + f(x - unit[i] - unit[j])) / (4 * step**2)
    return H


def lowest(f, start):
    res = minimize(f, start, method="Nelder-Mead",
                   options=dict(xatol=1e-5, fatol=1e-12, maxiter=3000,
                                maxfev=3000))
    assert res.success
    return res.x


# Free minimization of all three lengths from an unsymmetrical start
for n in (0, 1, 2):
    u, v = fixed_point(n)
    free = lowest(lambda x: total(x, n), [130.0, 144.0, 135.0])
    assert np.allclose(free, [v, u, v], atol=2e-3)

# Stability and monotonic motion along the whole path
path, softest = [], []
for n in np.linspace(0, 2, 9):
    u, v = fixed_point(n)
    H3 = hessian(lambda x: total(x, n), np.array([v, u, v]))
    softest.append(np.linalg.eigvalsh(H3)[0])
    assert softest[-1] > 0 and H3[0, 1] > 0 and D_N <= hop(u, REF_CC)
    path.append((u, v))
    if n == 0:
        stiff_cc = H3[1, 1]
path = np.array(path)
assert np.all(np.diff(path[:, 0]) < 0) and np.all(np.diff(path[:, 1]) > 0)

# Linear response of the lengths to added charge, at n = 1
u, v = fixed_point(1)
s, t = hop(u, REF_CC), hop(v, REF_CN)
_, _, _, y2, xy, _ = closed_form(D_N, s, t, 1)
gradient = np.array([2 * y2 * s, -4 * xy * t]) / DECAY
H2 = hessian(lambda x: total([x[1], x[0], x[1]], 1), np.array([u, v]))
response = -np.linalg.solve(H2, gradient)
measured = (fixed_point(1.01) - fixed_point(0.99)) / 0.02
assert np.allclose(response, measured, rtol=2e-3)

# Same signs with a different (harmonic) sigma energy and random parameters
for _ in range(12):
    d, t0, k_cc, k_cn = rng.uniform([0, 2, .004, .004], [1.5, 3, .008, .008])

    def harmonic(x, n):
        h = matrix(d, hop(x[1], REF_CN, t0), hop(x[0], REF_CC, t0),
                   hop(x[1], REF_CN, t0))
        return (k_cc / 2 * (x[0] - REF_CC - 12)**2
                + k_cn * (x[1] - REF_CN - 12)**2 + pi_energy(h, n))
    x0 = lowest(lambda x: harmonic(x, 0), [142.0, 136.0])
    x2 = lowest(lambda x: harmonic(x, 2), x0)
    assert d <= hop(x0[0], REF_CC, t0)
    assert x2[0] < x0[0] and x2[1] > x0[1]

# Four-site many-electron model: all occupation states of eight spin orbitals
lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
ann = []
for k in range(8):
    op = np.eye(1)
    for m in range(8):
        factor = parity if m < k else lower if m == k else np.eye(2)
        op = np.kron(op, factor)
    ann.append(op)
occ = np.array([np.diag(op.T @ op) for op in ann])
pairs = list(itertools.combinations(range(4), 2))
hops = {}
for i, j in ((0, 1), (1, 2), (2, 3)):
    one_way = sum(ann[i + q].T @ ann[j + q] for q in (0, 4))
    hops[i, j] = one_way + one_way.T
sectors = {}
for up, down in ((2, 2), (3, 2), (3, 3), (4, 2)):
    keep = np.where((np.rint(occ[:4].sum(0)) == up)
                    & (np.rint(occ[4:].sum(0)) == down))[0]
    sectors[up, down] = (occ[:, keep], {b: m[np.ix_(keep, keep)]
                                        for b, m in hops.items()})


def positions(u, v):
    x, y = u / 2 + v / 2, v * np.sqrt(3) / 2
    return np.array([[-x, y], [-u / 2, 0], [u / 2, 0], [x, y]])


def many_electron(u, v, sector, repulsion=True):
    o, bonds = sectors[sector]
    number = o[:4] + o[4:]
    diagonal = -D_N * (number[0] + number[3])
    if repulsion:
        xyz = positions(u, v)
        diagonal = diagonal + U_SITE * ((o[:4] - .5) * (o[4:] - .5)).sum(0)
        for i, j in pairs:
            R = np.linalg.norm(xyz[i] - xyz[j])
            V = E2 / np.hypot(R, E2 / U_SITE)
            diagonal = diagonal + V * (number[i] - 1) * (number[j] - 1)
    H = (np.diag(diagonal) - hop(u, REF_CC) * bonds[1, 2]
         - hop(v, REF_CN) * (bonds[0, 1] + bonds[2, 3]))
    return np.linalg.eigvalsh(H)[0]


SECTOR = {0: (2, 2), 1: (3, 2), 2: (3, 3)}
for n in (0, 1, 2):
    h = matrix(D_N, hop(131, REF_CN), hop(146, REF_CC), hop(131, REF_CN))
    assert np.isclose(many_electron(146, 131, SECTOR[n], False),
                      pi_energy(h, n), atol=1e-9)


def variant_energy(x, n, kind, d):
    u, v = x
    s, t = hop(u, REF_CC), hop(v, REF_CN)
    if kind == "repulsion":
        energy = many_electron(u, v, SECTOR[n])
    elif kind == "overlap":
        h = matrix(0.0, t, s, t)
        S = np.eye(4) - OVERLAP * h / T0
        energy = eigh(matrix(d, t, s, t), S, eigvals_only=True) @ [2, 2, n, 0]
    else:
        t_nn = hop(u + v, REF_CN) if kind == "NN" else 0.0
        energy = pi_energy(matrix(d, t, s, t, t_nn), n)
    return energy + sigma(u, REF_CC, R1_CC) + 2 * sigma(v, REF_CN, R1_CN)


def variant(kind, d=D_N):
    return [lowest(lambda x: variant_energy(x, n, kind, d), [144.0, 132.0])
            for n in (0, 1, 2)]


neutral = fixed_point(0)
xyz = positions(*neutral)
metal = np.array([0.0, xyz[0, 1] + np.sqrt(METAL_N**2 - xyz[0, 0]**2)])
metal_c = np.linalg.norm(metal - xyz[1])
# Ion's shift of d at the neutral geometry, held fixed as the lengths relax;
# the sizes of the metal-ion changes below depend on this simplification
d_shift = METAL_CHARGE * E2 * (1 / METAL_N - 1 / metal_c)
variants = {"overlap": variant("overlap"), "N...N coupling": variant("NN"),
            "metal-ion field": variant("field", D_N + d_shift),
            "pi repulsion": variant("repulsion")}
for geo in variants.values():
    assert geo[0][0] > geo[1][0] > geo[2][0]
    assert geo[0][1] < geo[1][1] < geo[2][1]
g2 = variants["pi repulsion"][2]
triplet_gap = many_electron(*g2, (4, 2)) - many_electron(*g2, (3, 3))
assert triplet_gap > 0

print(f"hopping at reference lengths: {T0:.2f} eV; decay {DECAY:.0f} pm")
print(f"reference lengths CC, CN: {REF_CC:.0f}, {REF_CN:.0f} pm")
print(f"N site depth d: {D_N:.2f} eV; length-law slope: {SLOPE:.0f} pm")
print(f"zero-order lengths CC, CN: {R1_CC:.0f}, {R1_CN:.0f} pm")
s, t = hop(neutral[0], REF_CC), hop(neutral[1], REF_CN)
levels, pc0, pn0, y2, xy, slope = closed_form(D_N, s, t, 0)
A, B = (D_N + s) / 2, (D_N - s) / 2
print(f"neutral geometry: s = {s:.4f} eV, t = {t:.4f} eV")
print(f"A = {A:.4f} eV, B = {B:.4f} eV")
print(f"RA = {np.hypot(A, t):.4f} eV, RS = {np.hypot(B, t):.4f} eV")
print("levels S-, A-, S+, A+ (eV):", " ".join(f"{q:.4f}" for q in levels))
print(f"LUMO weight on each C: {y2:.4f}; on each N: {0.5 - y2:.4f}")
print(f"bond-order change per electron, CC: {y2:+.4f}; CN: {-xy:+.4f}")
print(f"neutral dp_CC/dt: {slope:.4f} per eV")
print(f"same slope for d=4, s=t=1 eV: {outside:+.4f} per eV")
for n in (0, 1, 2):
    _, pc, pn, *_ = closed_form(D_N, s, t, n)
    print(f"n={n} fixed neutral geometry: p_CC={pc:.4f}, p_CN={pn:.4f}")
for n in (0, 1, 2):
    u, v = fixed_point(n)
    _, pc, pn, *_ = closed_form(D_N, hop(u, REF_CC), hop(v, REF_CN), n)
    print(f"n={n} relaxed: p_CC={pc:.4f}, p_CN={pn:.4f}")
    print(f"n={n} relaxed lengths: CC={u:.2f} pm, CN={v:.2f} pm")
print(f"n=2 changes without feedback: CC {-SLOPE*2*y2:+.2f} pm, "
      f"CN {SLOPE*2*xy:+.2f} pm")
for n in (1, 2):
    du, dv = fixed_point(n) - neutral
    print(f"n={n} relaxed changes: CC {du:+.2f} pm, CN {dv:+.2f} pm")
print(f"n=2 changes in nm: CC {du/1000:+.5f} nm, CN {dv/1000:+.5f} nm")
print(f"response at n=1: CC {response[0]:+.2f}, CN {response[1]:+.2f} "
      "pm per electron")
print(f"neutral CC stiffness: {stiff_cc * const.e * 1e24:.0f} N/m")
print(f"softest curvature on path: {min(softest)*const.e*1e24:.0f} N/m")
print(f"overlap used at reference length: {OVERLAP:.2f}")
print(f"N...N distance: {neutral.sum():.1f} pm; "
      f"coupling: {hop(neutral.sum(), REF_CN):.3f} eV")
print(f"metal charge: +{METAL_CHARGE:.0f} e; metal-N: {METAL_N:.0f} pm; "
      f"metal-C: {metal_c:.1f} pm")
print(f"unscreened metal-ion increase of d: {d_shift:.2f} eV")
print(f"on-site repulsion: {U_SITE:.1f} eV")
for name, geo in variants.items():
    for n in (1, 2):
        du, dv = geo[n] - geo[0]
        print(f"{name}, n={n} changes: CC {du:+.2f} pm, CN {dv:+.2f} pm")
print(f"n=2 singlet-triplet gap with repulsion: {triplet_gap:.2f} eV")
print("OK")
```

Printed output:

```
hopping at reference lengths: 2.50 eV; decay 60 pm
reference lengths CC, CN: 140, 134 pm
N site depth d: 1.25 eV; length-law slope: 18 pm
zero-order lengths CC, CN: 152, 145 pm
neutral geometry: s = 2.2830 eV, t = 2.7356 eV
A = 1.7665 eV, B = -0.5165 eV
RA = 3.2564 eV, RS = 2.7840 eV
levels S-, A-, S+, A+ (eV): -4.5505 -2.7399 1.0175 3.7729
LUMO weight on each C: 0.2036; on each N: 0.2964
bond-order change per electron, CC: +0.2036; CN: -0.2457
neutral dp_CC/dt: -0.1027 per eV
same slope for d=4, s=t=1 eV: +0.0640 per eV
n=0 fixed neutral geometry: p_CC=0.3640, p_CN=0.9114
n=1 fixed neutral geometry: p_CC=0.5676, p_CN=0.6657
n=2 fixed neutral geometry: p_CC=0.7712, p_CN=0.4200
n=0 relaxed: p_CC=0.3640, p_CN=0.9114
n=0 relaxed lengths: CC=145.45 pm, CN=128.60 pm
n=1 relaxed: p_CC=0.6034, p_CN=0.6465
n=1 relaxed lengths: CC=141.14 pm, CN=133.36 pm
n=2 relaxed: p_CC=0.8188, p_CN=0.3852
n=2 relaxed lengths: CC=137.26 pm, CN=138.07 pm
n=2 changes without feedback: CC -7.33 pm, CN +8.84 pm
n=1 relaxed changes: CC -4.31 pm, CN +4.77 pm
n=2 relaxed changes: CC -8.19 pm, CN +9.47 pm
n=2 changes in nm: CC -0.00819 nm, CN +0.00947 nm
response at n=1: CC -4.10, CN +4.74 pm per electron
neutral CC stiffness: 612 N/m
softest curvature on path: 546 N/m
overlap used at reference length: 0.25
N...N distance: 274.0 pm; coupling: 0.242 eV
metal charge: +2 e; metal-N: 200 pm; metal-C: 267.1 pm
unscreened metal-ion increase of d: 3.62 eV
on-site repulsion: 11.0 eV
overlap, n=1 changes: CC -4.63 pm, CN +5.33 pm
overlap, n=2 changes: CC -8.39 pm, CN +10.11 pm
N...N coupling, n=1 changes: CC -5.05 pm, CN +4.60 pm
N...N coupling, n=2 changes: CC -9.63 pm, CN +9.11 pm
metal-ion field, n=1 changes: CC -6.90 pm, CN +4.34 pm
metal-ion field, n=2 changes: CC -13.67 pm, CN +8.74 pm
pi repulsion, n=1 changes: CC -5.87 pm, CN +6.03 pm
pi repulsion, n=2 changes: CC -7.25 pm, CN +13.79 pm
n=2 singlet-triplet gap with repulsion: 2.35 eV
OK
```
